# Detuning versus coupling changes at a trimer's third-order exceptional point: verification in Python

```python
# Result under test: a gain-neutral-loss resonator trimer at its third-order
# exceptional point splits as the cube root of a gain-cavity detuning, but as
# the square root of an equal change of both couplings.
# Amplitudes vary as exp(-2 pi i nu t). Matrix entries are frequencies in GHz
# relative to the common cavity frequency; positive imaginary part = growth.
# kappa: coupling; gamma = sqrt(2) kappa: amplitude gain and loss rate / (2 pi);
# eps: gain-cavity detuning; delta: change of a coupling.
import numpy as np
import sympy as sp
from scipy.constants import c
from scipy.optimize import brentq

kappa = 50.0
gamma = np.sqrt(2) * kappa
eps = 0.05
delta = 0.05


def trimer(detuning=0.0, d12=0.0, d23=0.0, k13=0.0):
    a, b = kappa + d12, kappa + d23
    return np.array([[1j * gamma + detuning, a, k13],
                     [a, 0, b],
                     [k13, b, -1j * gamma]], dtype=complex)


def modes(matrix):
    values = np.linalg.eigvals(matrix)
    return values[np.argsort(values.real)]


def spread(matrix):
    return float(np.ptp(modes(matrix).real))


def radius(matrix):
    return float(np.max(np.abs(modes(matrix))))


def exponent(family, large, small):
    ratio = radius(family(large)) / radius(family(small))
    return float(np.log(ratio) / np.log(large / small))


# Symbolic determinant for unequal couplings and a detuned gain cavity
lam, g, e, k1, k2 = sp.symbols("lam g e k1 k2")
general = sp.Matrix([[sp.I * g + e, k1, 0], [k1, 0, k2], [0, k2, -sp.I * g]])
cubic = (lam**3 - e * lam**2 + (g**2 - k1**2 - k2**2 - sp.I * g * e) * lam
         + sp.I * g * (k2**2 - k1**2) + e * k2**2)
assert sp.expand((lam * sp.eye(3) - general).det() - cubic) == 0

# Jordan structure at the exceptional point
k, s = sp.symbols("k s", positive=True)
N = sp.Matrix([[sp.I * sp.sqrt(2) * k, k, 0], [k, 0, k],
               [0, k, -sp.I * sp.sqrt(2) * k]])
R = sp.Matrix([1, -sp.I * sp.sqrt(2), -1])
assert (N**3).applyfunc(sp.expand) == sp.zeros(3, 3)
assert (N * R).applyfunc(sp.expand) == sp.zeros(3, 1)
assert (N**2 + k**2 * R * R.T).applyfunc(sp.expand) == sp.zeros(3, 3)
assert np.linalg.matrix_rank(trimer(), tol=1e-8) == 2

# First-order change of the determinant for an arbitrary perturbation
V = sp.Matrix(3, 3, sp.symbols("v0:9"))
determinant = sp.expand((lam * sp.eye(3) - N - s * V).det())
slope = sp.diff(determinant, s).subs(s, 0)
traces = -(lam**2 * V.trace() + lam * (N * V).trace() + (N**2 * V).trace())
assert sp.expand(slope - traces) == 0


# Eigenvalues against the expansion in powers of the cube root of eps
def series(x):
    roots = -(kappa**2 * x)**(1 / 3) * np.exp(2j * np.pi * np.arange(3) / 3)
    return roots + 1j * np.sqrt(2) * kappa * x / (3 * roots) + x / 3


def series_error(x):
    found = modes(trimer(x))
    return max(np.min(np.abs(found - p)) for p in series(x))


error_large = series_error(1e-3 * kappa)
error_small = series_error(1e-6 * kappa)
assert error_large < 1e-4 * kappa
assert error_small / error_large < 3e-4  # an error linear in eps gives 1e-3

# Equal coupling changes of either sign
for d in (delta, -delta, 20 * delta):
    root = np.sqrt(complex(4 * kappa * d + 2 * d**2))
    found = modes(trimer(d12=d, d23=d))
    for expected in (0, root, -root):
        assert np.min(np.abs(found - expected)) < 1e-6

# Scaling exponents measured from diagonalization
power_detuning = exponent(lambda x: trimer(x), 1e-4 * kappa, 1e-7 * kappa)
power_coupling = exponent(lambda x: trimer(d12=x, d23=x),
                          1e-4 * kappa, 1e-7 * kappa)
power_unequal = exponent(lambda x: trimer(d12=x, d23=x / 2),
                         1e-6 * kappa, 1e-8 * kappa)
assert abs(power_detuning - 1 / 3) < 0.005
assert abs(power_coupling - 1 / 2) < 0.005
assert abs(power_unequal - 1 / 3) < 0.01
x = 1e-7 * kappa
cube = radius(trimer(d12=x, d23=x / 2))**3
assert abs(cube / (2 * np.sqrt(2) * kappa**2 * x / 2) - 1) < 0.03

# Symmetric perturbations: a nonzero overlap R^T V R gives the cube root;
# if it vanishes, a nonzero tr(N V) gives the square root
rng = np.random.default_rng(4)
vector = np.array([1, -1j * np.sqrt(2), -1])
for _ in range(5):
    raw = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    generic = raw + raw.T
    projected = generic.copy()
    projected[0, 0] -= vector @ generic @ vector
    for W, law in ((generic, 1 / 3), (projected, 1 / 2)):
        p = exponent(lambda t: trimer() + t * W, 1e-6 * kappa, 1e-8 * kappa)
        assert abs(p - law) < 0.03


# Perturbation at which both real-frequency spreads are equal
def difference(x):
    d = x * kappa
    return spread(trimer(d)) - spread(trimer(d12=d, d23=d))


crossover = brentq(difference, 1e-4, 0.05)
left = 1.5 * crossover**(1 / 3) + crossover**(2 / 3) / np.sqrt(6)
assert abs(left / (4 * np.sqrt(crossover)) - 1) < 0.01

# Worked example: rough InGaAsP photonic-crystal cavity values
wavelength_nm = 1550.0
index = 3.4
confinement = 0.15
index_slope = 2e-4         # per K
alpha = 3.0                # carrier-induced frequency shift / gain-rate change
pump_drift = 1e-3          # fractional change of gain rate
lattice_nm = 420.0
size_error_nm = 0.1
nu0 = c / (wavelength_nm * 1e-9) / 1e9
pm_per_ghz = (wavelength_nm * 1e-9)**2 / c * 1e9 * 1e12
modal_gain = 2 * 2 * np.pi * gamma * 1e9 * index / c / 100

detuned = modes(trimer(eps))
coupled = modes(trimer(d12=delta, d23=delta))
weakened = modes(trimer(d12=-delta, d23=-delta))
growth = float(detuned.imag.max())
assert growth > 0 and np.max(np.abs(coupled.imag)) < 1e-6
isolated_width = 2 * (growth - float(detuned[0].imag))
scale = (kappa**2 * eps)**(1 / 3)
correction = np.sqrt(2) * kappa * eps / (3 * scale)

print(f"coupling kappa = {kappa:.1f} GHz")
print(f"gain and loss rate gamma = {gamma:.3f} GHz")
print(f"gain detuning eps = {eps:.3f} GHz")
print(f"equal coupling change delta = {delta:.3f} GHz")
print(f"relative perturbation = {eps / kappa:.4f} (no unit)")
print(f"cube-root scale = {scale:.4f} GHz")
print(f"size of next correction = {correction:.4f} GHz")
for i, z in enumerate(detuned, 1):
    print(f"gain detuned, mode {i} = {z.real:.4f} {z.imag:+.4f}i GHz")
print(f"couplings raised, top mode = {coupled[-1].real:.4f} GHz")
print(f"couplings lowered, growth = {weakened.imag.max():.4f} GHz")
for name, matrix in (("gain detuning", trimer(eps)),
                     ("equal couplings", trimer(d12=delta, d23=delta))):
    width = spread(matrix)
    print(f"spread, {name} = {width:.4f} GHz = {width*pm_per_ghz:.2f} pm")
print(f"exponent, gain detuning = {power_detuning:.4f} (no unit)")
print(f"exponent, equal couplings = {power_coupling:.4f} (no unit)")
print(f"exponent, unequal couplings = {power_unequal:.4f} (no unit)")
for d in eps * 10.0**(-np.arange(4)):
    a, b = spread(trimer(d)), spread(trimer(d12=d, d23=d))
    print(f"change {d:.5f} GHz: detuning {a:.4f}, couplings {b:.4f} GHz")
print(f"crossover, leading terms = {(3/8)**6:.5f} kappa")
print(f"crossover, diagonalization = {crossover:.5f} kappa")
print(f"crossover change = {crossover * kappa:.4f} GHz")
mismatch = 2 * np.sqrt(2) * np.sqrt(delta / kappa)
print(f"coupling mismatch with equal scale = {100 * mismatch:.2f} %")
print(f"least common loss for stability = {growth:.4f} GHz")
print(f"isolated-mode FWHM at that loss = {isolated_width:.4f} GHz")
print(f"growth time without it = {1e3/(2*np.pi*growth):.2f} ps")

# Effects left out of the ideal trimer, sized for the same device
outer = kappa**2 / nu0
gain_change = pump_drift * gamma
drift = (alpha + 1j) * gain_change
thermal = nu0 * index_slope / index
size_shift = nu0 * size_error_nm / lattice_nm
print(f"wavelength = {wavelength_nm:.0f} nm, frequency = {nu0/1e3:.2f} THz")
print(f"refractive index = {index:.1f} (no unit)")
print(f"confinement factor = {confinement:.2f} (no unit)")
print(f"net modal power gain = {modal_gain:.1f} cm^-1")
print(f"least material power gain = {modal_gain/confinement:.0f} cm^-1")
print(f"outer-cavity coupling, low-end estimate = {outer:.4f} GHz")
print(f"spread at that low estimate = {spread(trimer(k13=outer)):.3f} GHz")
print(f"index-gain factor = {alpha:.1f} (no unit)")
print(f"pump drift in gain rate = {100*pump_drift:.2f} %")
print(f"frequency shift from pump drift = {drift.real:.4f} GHz")
print(f"spread from pump drift = {spread(trimer(drift)):.3f} GHz")
print(f"index slope = {index_slope:.1e} K^-1")
print(f"thermal shift magnitude = {thermal:.2f} GHz/K")
print(f"temperature difference equal to eps = {1e3*eps/thermal:.2f} mK")
print(f"lattice = {lattice_nm:.0f} nm, size error = {size_error_nm:.1f} nm")
print(f"frequency shift from size error = {size_shift:.1f} GHz")
print("all good")
```

Running it gives:

```
coupling kappa = 50.0 GHz
gain and loss rate gamma = 70.711 GHz
gain detuning eps = 0.050 GHz
equal coupling change delta = 0.050 GHz
relative perturbation = 0.0010 (no unit)
cube-root scale = 5.0000 GHz
size of next correction = 0.2357 GHz
gain detuned, mode 1 = -4.9834 -0.2351i GHz
gain detuned, mode 2 = 2.3120 -4.2126i GHz
gain detuned, mode 3 = 2.7213 +4.4476i GHz
couplings raised, top mode = 3.1631 GHz
couplings lowered, growth = 3.1615 GHz
spread, gain detuning = 7.7047 GHz = 61.74 pm
spread, equal couplings = 6.3261 GHz = 50.70 pm
exponent, gain detuning = 0.3358 (no unit)
exponent, equal couplings = 0.5000 (no unit)
exponent, unequal couplings = 0.3340 (no unit)
change 0.05000 GHz: detuning 7.7047, couplings 6.3261 GHz
change 0.00500 GHz: detuning 3.5252, couplings 2.0000 GHz
change 0.00050 GHz: detuning 1.6253, couplings 0.6325 GHz
change 0.00005 GHz: detuning 0.7520, couplings 0.2000 GHz
crossover, leading terms = 0.00278 kappa
crossover, diagonalization = 0.00354 kappa
crossover change = 0.1768 GHz
coupling mismatch with equal scale = 8.94 %
least common loss for stability = 4.4476 GHz
isolated-mode FWHM at that loss = 9.3655 GHz
growth time without it = 35.78 ps
wavelength = 1550 nm, frequency = 193.41 THz
refractive index = 3.4 (no unit)
confinement factor = 0.15 (no unit)
net modal power gain = 100.8 cm^-1
least material power gain = 672 cm^-1
outer-cavity coupling, low-end estimate = 0.0129 GHz
spread at that low estimate = 6.020 GHz
index-gain factor = 3.0 (no unit)
pump drift in gain rate = 0.10 %
frequency shift from pump drift = 0.2121 GHz
spread from pump drift = 12.303 GHz
index slope = 2.0e-04 K^-1
thermal shift magnitude = 11.38 GHz/K
temperature difference equal to eps = 4.39 mK
lattice = 420 nm, size error = 0.1 nm
frequency shift from size error = 46.1 GHz
all good
```
